\section*{Ionic forces in Kohn-Sham theory at fixed displacement field}

\section*{The problem}

An insulating crystal has a fixed cell of volume $\Omega$, ionic positions $R$ and occupied Bloch states with coefficients $C$ in an orthonormal basis. Its Kohn-Sham energy per cell is $E_{\rm KS}(R,C)$, and its polarization $\mathbf P(R,C)$ is the Berry-phase polarization. The macroscopic displacement field $\mathbf D$ is prescribed, as when the free charge on capacitor plates is given. The functional to be minimized over $C$ is, in SI units,
\begin{equation}
U(\mathbf D;R,C)=E_{\rm KS}(R,C)+\frac{\Omega}{2\varepsilon_0}\,\bigl|\mathbf D-\mathbf P(R,C)\bigr|^2 .
\label{U}
\end{equation}
Polarization is defined up to a quantum, so one branch is chosen and followed continuously. Adding the same constant to $\mathbf P$ and $\mathbf D$ leaves $U$ unchanged. The choice of branch therefore fixes the zero from which $\mathbf D$ is counted.

A second functional describes the crystal in a frozen electric field:
\begin{equation}
F(\boldsymbol{\mathcal E};R,C)=E_{\rm KS}(R,C)-\Omega\,\boldsymbol{\mathcal E}\cdot\mathbf P(R,C).
\label{F}
\end{equation}

\section*{(a) Which electronic states make $U$ stationary?}

\textbf{Question.} Identify the internal field contained in $U$, and compare the stationary states of $U$ with those of $F$.

\textbf{Solution.} From $\mathbf D=\varepsilon_0\boldsymbol{\mathcal E}+\mathbf P$, the internal field is
\begin{equation}
\boldsymbol{\mathcal E}=\frac{\mathbf D-\mathbf P(R,C)}{\varepsilon_0},
\label{field}
\end{equation}
and the second term of $U$ is the field energy $\Omega\varepsilon_0\mathcal E^2/2$. Vary $C$ at fixed $\mathbf D$ and $R$. The square gives a factor 2, and the minus sign in front of $\mathbf P$ gives
\begin{align}
\delta U&=\delta E_{\rm KS}+\frac{\Omega}{2\varepsilon_0}\,2(\mathbf D-\mathbf P)\cdot(-\delta\mathbf P)\nonumber\\
&=\delta E_{\rm KS}-\Omega\,\boldsymbol{\mathcal E}\cdot\delta\mathbf P .
\label{dU}
\end{align}
This is $\delta F$ with $\boldsymbol{\mathcal E}$ frozen at the value (\ref{field}). Both functionals carry the same orthonormality constraints, so a state stationary for one is stationary for the other, with the same Lagrange multipliers. The difference lies in what is known beforehand: at fixed $\mathbf D$ the field must be found together with the states.

A stationary point need not be a minimum. Along any path $C(s)$ that respects the constraints, a second derivative gives
\begin{equation}
\frac{d^2U}{ds^2}=\frac{d^2F}{ds^2}\bigg|_{\boldsymbol{\mathcal E}}+\frac{\Omega}{\varepsilon_0}\left|\frac{d\mathbf P}{ds}\right|^2 .
\label{second}
\end{equation}
The last term is never negative. A state at which $F$ has positive curvature in every direction is thus a local minimum of $U$ as well, while the converse can fail.

\section*{(b) What does the field do to the Bloch states?}

\textbf{Question.} For one doubly occupied band in one dimension, derive the field term in the Kohn-Sham equation on a mesh of $N$ wave vectors.

\textbf{Solution.} Let $c$ be the cell length, $b=2\pi/(Nc)$ the mesh spacing, $\tau_j$ the position of orbital $j$, and $S={\rm diag}(e^{-ib\tau_j})$. The overlap of neighbouring cell-periodic states is $M_k=C_k^\dagger SC_{k+1}$, where $k$ now labels mesh points. The electron centre is
\begin{equation}
\bar z=-\frac{c}{2\pi}\,{\rm Im}\ln\prod_kM_k .
\label{centre}
\end{equation}
For a single orbital at $\tau$ the product is $e^{-2\pi i\tau/c}$ and $\bar z=\tau$, which confirms the sign. Each $C_k$ enters two links:
\begin{equation*}
\delta\bar z=-\frac{c}{2\pi}\sum_k{\rm Im}\left[\frac{\delta C_k^\dagger SC_{k+1}}{M_k}+\frac{C_{k-1}^\dagger S\,\delta C_k}{M_{k-1}}\right].
\end{equation*}
In the second term use ${\rm Im}\,a=-{\rm Im}\,a^*$, so that $\delta C_k^\dagger$ stands on the left in both:
\begin{equation*}
\delta\bar z=-\frac{c}{2\pi}\sum_k{\rm Im}\,\delta C_k^\dagger w_k,\qquad
w_k=\frac{SC_{k+1}}{M_k}-\frac{S^\dagger C_{k-1}}{M_{k-1}^*}.
\end{equation*}
Since $-{\rm Im}\,a={\rm Re}(ia)$,
\begin{equation}
\delta\bar z=\frac1N\sum_k2\,{\rm Re}\,\delta C_k^\dagger\omega_k,\qquad \omega_k=\frac{icN}{4\pi}\,w_k .
\end{equation}
Two electrons of charge $-e$ contribute $-2e\bar z$ to the cell dipole, so $-\Omega\mathcal E\,\delta P=+2e\mathcal E\,\delta\bar z$. The Kohn-Sham energy varies as $\delta E_{\rm KS}=(2/N)\sum_k2\,{\rm Re}\,\delta C_k^\dagger H_kC_k$, where $H_k$ includes the density-dependent potential. Stationarity under $C_k^\dagger C_k=1$ then requires
\begin{equation}
H_kC_k+e\mathcal E\,\omega_k=\lambda_kC_k .
\label{KS}
\end{equation}
For a fine mesh and a gauge with $\langle u_k|\partial_ku_k\rangle=0$, $w_k$ tends to $2b\,\partial_ku_k$. Because $cNb=2\pi$, $\omega_k$ tends to $i\partial_ku_k$, the position operator in the Bloch representation.

The mesh also limits the field. It represents a ring of length $Nc$, and the difference formula in $\omega_k$ multiplies a variation $\delta C_k\propto e^{iqk}$ by roughly $-(cN/2\pi)\sin q$, at most $cN/2\pi$ in size. The localized insulating solution is therefore expected to remain a minimum of $F$ while $e|\mathcal E|Nc$ stays below roughly $2\pi$ times the gap. This is an estimate of scale, not a sharp limit; for the chain of (e) the minimum is lost at $6.2$ to $6.5$ times the gap for $N=12$ to $48$. In the limit $N\to\infty$ at a frozen nonzero field, electrons can lower their energy without limit by tunnelling to distant cells. What is computed is therefore a long-lived polarized state, not a ground state.

\section*{(c) What force acts on an ion at fixed $\mathbf D$?}

\textbf{Question.} Let $U_0(\mathbf D,R)$ be $U$ at the minimizing coefficients. Find $-dU_0/dR$, and compare it with the force in the frozen field.

\textbf{Solution.} When an ion moves, the coefficients follow:
\begin{equation*}
\frac{dU_0}{dR}=\frac{\partial U}{\partial R}\bigg|_{C}+\frac{\partial U}{\partial C}\cdot\frac{dC}{dR}.
\end{equation*}
The basis is orthonormal for every $R$, so $dC/dR$ is an allowed variation and the last term vanishes by stationarity. The explicit derivative of (\ref{U}) repeats the algebra of (\ref{dU}), with the result
\begin{equation}
f=-\frac{dU_0}{dR}=-\frac{\partial E_{\rm KS}}{\partial R}\bigg|_{C}+\Omega\,\boldsymbol{\mathcal E}\cdot\frac{\partial\mathbf P}{\partial R}\bigg|_{C}.
\label{force}
\end{equation}
Now let $F_0(\boldsymbol{\mathcal E},R)$ be the stationary value of $F$. By (a) it is reached at the same $C$. The same argument, with $\boldsymbol{\mathcal E}$ held constant, gives $-dF_0/dR$ equal to the right side of (\ref{force}). Hence
\begin{equation}
-\frac{dU_0}{dR}\bigg|_{\mathbf D}=-\frac{dF_0}{dR}\bigg|_{\boldsymbol{\mathcal E}=(\mathbf D-\mathbf P)/\varepsilon_0}.
\label{equal}
\end{equation}

At fixed $\mathbf D$ the field changes as the ion moves, yet no term in $d\boldsymbol{\mathcal E}/dR$ appears. To see where it goes, eliminate $E_{\rm KS}$ between (\ref{U}) and (\ref{F}), using $\mathbf P=\mathbf D-\varepsilon_0\boldsymbol{\mathcal E}$:
\begin{equation}
U_0=F_0+\Omega\boldsymbol{\mathcal E}\cdot\mathbf P+\frac{\Omega\varepsilon_0}{2}\mathcal E^2
=F_0+\Omega\boldsymbol{\mathcal E}\cdot\mathbf D-\frac{\Omega\varepsilon_0}{2}\mathcal E^2 .
\end{equation}
Stationarity gives $\partial F_0/\partial\boldsymbol{\mathcal E}=-\Omega\mathbf P$, so the coefficient of $d\boldsymbol{\mathcal E}/dR$ is $\Omega(-\mathbf P+\mathbf D-\varepsilon_0\boldsymbol{\mathcal E})=0$. The change $-\Omega\mathbf P\cdot d\boldsymbol{\mathcal E}$ of $F_0$ is cancelled by the change of the two terms added to it.

In a nonorthogonal basis that moves with the ions, the constraints depend on $R$ and add a term built from the Lagrange multipliers. By (a) these are common to both problems, and (\ref{equal}) survives. The fixed cell does matter: under strain, $\Omega$ itself varies in (\ref{U}), and the stress depends on whether $\mathbf D$ or the flux through a cell face is held. Equation (\ref{equal}) makes no statement about stress.

The derivative $\partial\mathbf P/\partial R|_C$ depends on the basis. With plane waves it contains the ionic core charge alone. With the orbitals of (b), which ride on the ions, differentiating (\ref{centre}) gives
\begin{equation}
\frac{\partial\bar z}{\partial\tau_j}\bigg|_C=s_j=\frac1N\sum_k{\rm Re}\,\frac{C_{jk}^*e^{-ib\tau_j}C_{j,k+1}}{M_k},\qquad \sum_js_j=1 .
\label{share}
\end{equation}
The sum rule follows because the numerators add up to $M_k$: moving all orbitals together moves the electrons by the same amount.

\section*{(d) Energy, voltage and force constants}

\textbf{Question.} Find $dU_0/d\mathbf D$. Then, for one coordinate $u$ along one axis, relate the force constant at fixed $D$ to that at fixed $\mathcal E$.

\textbf{Solution.} By stationarity only the explicit $\mathbf D$ in (\ref{U}) counts:
\begin{equation}
\frac{dU_0}{d\mathbf D}=\frac{\Omega}{\varepsilon_0}(\mathbf D-\mathbf P)=\Omega\,\boldsymbol{\mathcal E}.
\label{conj}
\end{equation}
This is the work per cell done by a source that adds free charge to the plates, so $U$ is the energy appropriate to controlled charge.

For the force constants, regard $f$ and $P$ as functions of $u$ and $\mathcal E$. From $dF_0=-f\,du-\Omega P\,d\mathcal E$, equality of the mixed derivatives gives
\begin{equation*}
\frac{\partial f}{\partial\mathcal E}\bigg|_u=\Omega\,\frac{\partial P}{\partial u}\bigg|_{\mathcal E}\equiv Z ,
\end{equation*}
where $Z$ is the Born charge, now including the electronic response. With $\varepsilon_0\varepsilon_\infty=\varepsilon_0+\partial P/\partial\mathcal E|_u$, the condition $dD=0$ reads
\begin{equation*}
0=\varepsilon_0\varepsilon_\infty\,d\mathcal E+\frac{Z}{\Omega}\,du
\quad\Rightarrow\quad
\frac{d\mathcal E}{du}\bigg|_D=-\frac{Z}{\Omega\varepsilon_0\varepsilon_\infty}.
\end{equation*}
Let $k_{\mathcal E}$ and $k_D$ be $-df/du$ under the two conditions. Then
\begin{equation}
k_D=k_{\mathcal E}-Z\,\frac{d\mathcal E}{du}\bigg|_D=k_{\mathcal E}+\frac{Z^2}{\Omega\varepsilon_0\varepsilon_\infty}.
\label{kD}
\end{equation}
The forces agree at the matched state, but their slopes differ whenever $Z\ne0$. If $Z=0$, or formally if $\varepsilon_\infty\to\infty$, the difference vanishes. If $k_{\mathcal E}<0$, the added term can make $k_D$ positive: a polar distortion that grows at fixed field can be held in place by fixed charge.

\section*{(e) A chain in the regime of hafnia}

\textbf{Question.} Take a polar chain in equilibrium at zero field and add $1\ \mu$C/cm$^2$ to $D$. Find the field and the forces before the ions move, and the state after they relax.

\textbf{Model.} Each cell has $c=5.0$ \AA, cross-section $6.7$ \AA$^2$ and $\Omega=33.5$ \AA$^3$. It holds an anion orbital at $u$, a cation orbital at $c/2+v$, and two electrons. The cation core carries $+2e$ and the anion core no charge. Counted from the centred chain, $P=2e(v-\bar z)/\Omega$. With $x=u-v$, the hopping amplitudes to the right and left cations are $t_{R,L}=1.4\,e^{\pm x/(1\,\text{\AA})}$ eV, and the off-diagonal element is $h_k=-(t_R+t_Le^{-ikc})$. With occupations $n_j$,
\begin{align}
E_{\rm KS}={}&\sum_j\Bigl(\epsilon_jn_j+\tfrac12Jn_j^2-Xn_j^{4/3}\Bigr)\nonumber\\
&+\frac4N\sum_k{\rm Re}\,C_{ak}^*h_kC_{ck}+\tfrac12\alpha x^2+\tfrac14\beta x^4 .
\end{align}
Here $\epsilon_j=\mp3$ eV for anion and cation, $J=X=1$ eV and $N=12$. The constants $\alpha=3.91$ eV/\AA$^2$ and $\beta=7.45$ eV/\AA$^4$ are fitted so that the zero-field equilibrium lies at $u=-0.40$ \AA, $40$ meV below the centred chain. Shift and depth are thus inputs. The resulting gap is $5.74$ eV and $P=54.06\ \mu$C/cm$^2$.

\textbf{Clamped ions.} Now $D=55.06\ \mu$C/cm$^2$. Minimizing $U$ numerically over all $C_k$ gives $\mathcal E=3.81$ MV/cm $=0.0381$ V/\AA. The linear estimate with the computed $\varepsilon_\infty=2.96$ is
\begin{equation*}
\mathcal E\simeq\frac{0.0100\ {\rm C/m^2}}{(8.85\times10^{-12}\ {\rm F/m})(2.96)}=3.8\times10^8\ {\rm V/m}.
\end{equation*}
The force on the anion, by three routes, is:
\begin{center}
\begin{tabular}{lr}
Route & eV/\AA\\
\hline
$-dU_0/du$ at fixed $D$, finite differences & $-0.10386$\\
$-dF_0/du$ at fixed $\mathcal E$, finite differences & $-0.10386$\\
Equation (\ref{force}) & $-0.10386$
\end{tabular}
\end{center}
For the second row, (\ref{KS}) was solved by repeated diagonalization at a frozen field, and the field was adjusted until it reproduced $D$. The cation feels the opposite force, because $E_{\rm KS}$ depends on $u-v$ and the explicit charges $-2es_a$ and $2e-2es_c$ add to zero by (\ref{share}).

The two terms of (\ref{force}) are
\begin{equation*}
-0.03631-0.06755=-0.10386\ {\rm eV/\text{\AA}} .
\end{equation*}
The second corresponds to an explicit charge $-0.0675/0.0381=-1.77e$. The first vanished at zero field; it is now finite because the field has polarized the states. Together they act nearly as the Born charge, computed as $Z=-2.73e$ at zero field: $-2.73\times0.0381=-0.104$ eV/\AA. Dropping the explicit field term would lose about two thirds of the force.

\textbf{Relaxed ions.} Hold the cation and let the anion move at fixed $D$. At the zero-field polar state, finite differences give $k_{\mathcal E}=2.00$ eV/\AA$^2$. With $\varepsilon_0=5.53\times10^{-3}\,e/({\rm V\,\text{\AA}})$, equation (\ref{kD}) gives
\begin{equation*}
k_D=2.00+\frac{(2.73)^2}{33.5\,(5.53\times10^{-3})(2.96)}=15.6\ {\rm eV/\text{\AA}^2},
\end{equation*}
which is also the value from differentiating the force at fixed $D$. The expected displacement is $-0.1039/15.6=-0.0067$ \AA; the full solution is $u=-0.4067$ \AA. The field falls to $0.50$ MV/cm, $P$ rises to $55.02\ \mu$C/cm$^2$, and $0.35$ meV per cell is released, in agreement with $f^2/(2k_D)$. Using the fixed-field constant instead would give a displacement of $-0.052$ \AA, nearly eight times too large: that is the response if a source kept the field at $3.81$ MV/cm, in linear approximation (the full nonlinear response is $-0.044$ \AA).

\textbf{Between the wells.} For the centred chain at $D=0$, $k_{\mathcal E}=-1.00$ eV/\AA$^2$ but $k_D=12.6$ eV/\AA$^2$. With the cation still held, the force-free states at $u=-0.10$, $-0.20$ and $-0.30$ \AA\ have $D=12.8$, $25.9$ and $39.6\ \mu$C/cm$^2$ and $\mathcal E=-3.27$, $-5.28$ and $-4.69$ MV/cm. The field opposes $D$ at all three. It grows more negative up to the second point and has begun to recover at the third, so opposite signs of $\mathcal E$ and $D$ do not by themselves imply a negative slope $d\mathcal E/dD$.

\section*{(f) Where do the model and the method stop?}

\textbf{Question.} Set the example beside a hafnia capacitor, and find a case in which the calculation should be expected to fail.

\textbf{Solution.} The volume per polar oxygen, the gap and the polarization are roughly those of ideal polar orthorhombic HfO$_2$. The mean cation-anion spacing of $2.5$ \AA\ (alternately $2.1$ and $2.9$ \AA\ in the polar chain) is longer than the real bonds of roughly $2.1$ \AA, and $\varepsilon_\infty$ is below the real value of roughly 4 to 5. The largest opposing field, above $5$ MV/cm, belongs to uniform switching of every cell; films switch at roughly 1 to 2 MV/cm, and they can form domains, which one repeated cell excludes. Electrodes matter more for the voltage. For a $10$ nm film the relaxed field gives $0.50$ V. If each electrode screens imperfectly over a rough effective length of $0.01$ nm, the two add $2(0.01\ {\rm nm})P/\varepsilon_0\simeq1.2$ V. At given $D$ the field inside the film is unchanged, but the voltage needed to reach that $D$ more than triples.

Temperature is the other large omission. At 300 K, $k_BT=26$ meV is comparable with the $40$ meV well. In the harmonic approximation, one cell vibrating independently at fixed field with this force constant would have an rms shift $\sqrt{k_BT/k_{\mathcal E}}=0.11$ \AA, far above the $0.0067$ \AA\ found here. The calculated shift is a change of mean position in a static lattice. Strain is smaller: a rough piezoelectric coefficient of $5$ pm/V gives $2.5\times10^{-4}$ at the relaxed field.

The clamped field is close to a rough breakdown field of $4$ MV/cm, so that state has little margin even as a transient. Tunnelling across the gap of the ideal chain is negligible: the semiclassical exponent $2\int\kappa\,d\epsilon/(e\mathcal E)$, with $\kappa$ the decay constant of the chain's states inside the gap, is about 87. The potential energy drop over the mesh is $0.0381\times5.0\times12=2.3$ eV, and about $9$ eV for 48 points; both lie well below $2\pi$ times the gap, $36$ eV. At zero field, 48 mesh points change $P$ by only $0.1\%$ relative to the 12-point value, but this is $0.05\ \mu$C/cm$^2$, or $5\%$ of the added charge. At fixed $D=55.06\ \mu$C/cm$^2$ the clamped field therefore falls to $3.59$ MV/cm. If $1\ \mu$C/cm$^2$ is instead added to the zero-field $P$ of the same mesh, the field is $3.77$ MV/cm, a change of about $1\%$. The reference polarization and the state in the field should thus be computed on the same mesh. Other values in (e) also carry a mesh error of about $1\%$: with 48 points and the same added charge the force on the anion is $-0.1027$ eV/\AA, $\varepsilon_\infty=2.99$ and $k_D=15.5$ eV/\AA$^2$, while $Z$, $k_{\mathcal E}$ and the relaxed field keep the digits shown. The five digits in the force table test the equality of the routes, not convergence.

The method is expected to fail if the same polar geometry is clamped at $D=0$. The linear estimate of the field is then $-P/(\varepsilon_0\varepsilon_\infty)\simeq-2.1$ V/\AA, and the drop over the mesh would be roughly $120$ eV, far above the gap. The limit of (b), $0.59$ V/\AA\ for $N=12$, is exceeded about $3.5$ times, so the insulating solution that continues the zero-field state is not expected to survive. Minimizing $U$ on a finite mesh still gives a state, and (\ref{equal}) holds for it, but this state is a minimum of $U$ and not of $F$. Its field falls roughly as $1/N$ when the mesh is refined ($-0.45$ V/\AA\ for $N=12$, $-0.11$ V/\AA\ for $N=48$), so it does not describe the insulating crystal. Equality of the two forces is therefore no proof that either is physically meaningful: the field must also converge with the mesh.
